# Appendix: How the net growth rate of a magnesium film responds to flux, temperature and surface

## Premises and result

A closed magnesium contact film on a semiconductor wafer has the surface temperature $T_s$. A beam or vapour delivers $F$ atoms per area and time. The model rests on these premises:

- Every arriving atom is captured as an adatom and takes on the temperature $T_s$.
- Atoms pass between crystal and vapour only through the adatom state.
- Adatoms are dilute and do not interact. Each desorbs at the rate $1/\tau$, with $\tau=\nu^{-1}\exp(E_\mathrm{des}/kT_s)$.
- Steps exchange atoms with the terraces fast enough to hold the adatom density beside them at its equilibrium value $n_\mathrm{eq}$. No islands nucleate.

**Equilibrium flux.** An ideal vapour at pressure $p$ and temperature $T$ strikes a surface with the flux $p/\sqrt{2\pi mkT}$, where $m$ is the atomic mass. If the vapour is in equilibrium with the crystal, then $p=p_\mathrm{eq}(T_s)$ and $T=T_s$. Detailed balance equates arrival and desorption:

$$F_\mathrm{eq}(T_s)=\frac{p_\mathrm{eq}(T_s)}{\sqrt{2\pi mkT_s}}=\frac{n_\mathrm{eq}}{\tau}.$$

The desorption rate per adatom depends on $T_s$ and not on the source, so $F_\mathrm{eq}$ also serves as the reference for a beam.

**Driving force.** On a terrace far from steps, arrival balances desorption and $n=F\tau$. The chemical potential of dilute adatoms contains $kT_s\ln n$. Relative to the crystal, the supply therefore has the driving force

$$\Delta\mu=kT_s\ln\frac{n}{n_\mathrm{eq}}=kT_s\ln\frac{F}{F_\mathrm{eq}}.$$

**Net rate.** Let parallel steps have the spacing $L$, and let $x$ be measured from the middle of a terrace. With the surface diffusion coefficient $D$ and $\lambda=\sqrt{D\tau}$, the steady density for slowly moving steps obeys $Dn''+F-n/\tau=0$ with $n(\pm L/2)=n_\mathrm{eq}$. Its solution is

$$n(x)=F\tau-(F-F_\mathrm{eq})\,\tau\,\frac{\cosh(x/\lambda)}{\cosh(L/2\lambda)}.$$

The crystal gains the atoms that arrive and do not desorb. Averaging $F-n/\tau$ over the terrace and multiplying by the atomic volume $\Omega$ gives

$$R=\Omega\,(F-F_\mathrm{eq})\,\frac{\tanh s}{s},\qquad s=\frac{L}{2\lambda}.$$

Positive $R$ means growth, negative $R$ sublimation. For $s>0$ the last factor lies between 0 and 1, and it tends to 1 as $s\to0$. Closely spaced steps thus give the rate of largest magnitude,

$$R_\mathrm{max}=\Omega\,(F-F_\mathrm{eq}),$$

which changes sign, together with $\Delta\mu$, where $F_\mathrm{eq}(T_s)=F$.

**Temperature dependence.** For an ideal vapour, a condensed phase of negligible volume and a constant sublimation enthalpy $h_s$ per atom, the Clausius–Clapeyron equation gives

$$p_\mathrm{eq}(T)=p_0\exp\!\left[-\frac{h_s}{k}\left(\frac1T-\frac1{T_0}\right)\right],\qquad g\equiv\frac{d\ln F_\mathrm{eq}}{dT}=\frac{h_s}{kT^2}-\frac1{2T}.$$

For $h_s>kT/2$, $F_\mathrm{eq}$ rises with temperature.

## Reference state

The surface is at $T_0=$ 500 K, the flux is 3 × 10¹⁴ $\mathrm{cm^{-2}\,s^{-1}}$, and the atomic mass is 24.305 amu. The model uses the assumed values $p_0=$ 5 × 10⁻⁵ Pa, $h_s=$ 1.5 eV and $\Omega=$ 0.023 nm³. The steps are closely spaced, $s\to0$.

These inputs give $F_\mathrm{eq}=$ 1.20 × 10¹⁴ $\mathrm{cm^{-2}\,s^{-1}}$ and a supersaturation ratio $F/F_\mathrm{eq}=$ 2.51. The driving force is 39.7 meV and the net rate is $R_0=$ 0.0415 nm/s.

## Question

Starting from the reference state each time, one condition is changed:

1. The flux is doubled.
2. The surface is warmed by 10 K.
3. The surface is warmed by 20 K.
4. The desorption energy is raised by 0.05 eV, with $p_\mathrm{eq}$, $\nu$ and $D$ unchanged.
5. The steps are moved apart until $s=$ 2, an assumed value.

In which direction, and by how much, does the net rate respond?

## Responses

### 1. Doubled flux

*Reasoning.* Arrival doubles while the loss $F_\mathrm{eq}$ stays fixed. The net rate must therefore rise by more than a factor of two.

*Calculation.* The ratio of new to old rate is

$$\frac{2F-F_\mathrm{eq}}{F-F_\mathrm{eq}}=2+\frac{F_\mathrm{eq}}{F-F_\mathrm{eq}},$$

which equals 2.66. The new rate is 0.111 nm/s. The driving force gains $kT_0\ln2=$ 29.9 meV.

### 2. Moderate warming

*Reasoning.* The arriving flux is unchanged, but the crystal loses atoms faster, so the rate falls. To first order the change is $-\Omega F_\mathrm{eq}\,g\,\Delta T$. With $g=$ 0.0686 K⁻¹ this predicts −0.0189 nm/s.

*Calculation.* The full temperature dependence gives $F_\mathrm{eq}=$ 2.34 × 10¹⁴ $\mathrm{cm^{-2}\,s^{-1}}$ and a rate of 0.0151 nm/s. The change is −0.0264 nm/s, larger in magnitude than the first-order estimate. The film still grows.

### 3. Stronger warming

*Reasoning.* Growth stops when $\ln F_\mathrm{eq}$ has risen by $\ln(F/F_\mathrm{eq})$. Holding $g$ at its reference value places this point about $\ln(F/F_\mathrm{eq})/g=$ 13.4 K above $T_0$. Warming by 20 K goes beyond it, so the rate should become negative.

*Calculation.* Solving $F_\mathrm{eq}(T)=F$ numerically gives a crossing at 513.8 K, which is 13.8 K above $T_0$. At the chosen temperature the rate is −0.0338 nm/s: the film sublimes although the beam remains on.

### 4. Stronger adatom binding

*Reasoning.* Adatoms stay longer, so their density on a wide terrace rises. The equilibrium density rises by the same factor, because $n_\mathrm{eq}=F_\mathrm{eq}\tau$ and $F_\mathrm{eq}$ is fixed by the unchanged $p_\mathrm{eq}$. Neither $\Delta\mu$ nor $R_\mathrm{max}$ responds.

*Calculation.* With the assumed values $E_\mathrm{des}=$ 0.6 eV and $\nu=$ 10¹³ s⁻¹, the density $F\tau$ rises from 3.35 × 10⁷ to 1.07 × 10⁸ cm⁻², a factor of $\exp(\Delta E_\mathrm{des}/kT_0)=$ 3.19. The ratio $n/n_\mathrm{eq}$ remains 2.51, and the rate remains 0.0415 nm/s.

### 5. Wider terraces

*Reasoning.* More adatoms desorb before they reach a step, so growth slows. The sign cannot change, because $\tanh s/s$ is positive. Since $\tanh s<1$, the rate must fall below $1/s=$ 0.500 of its reference value.

*Calculation.* The factor $\tanh s/s$ is 0.482, and the rate becomes 0.0200 nm/s. The driving force of the supply is unchanged, since neither $F$ nor $F_\mathrm{eq}$ depends on the step spacing.

## Summary of the model's response

| Condition | $\Delta\mu$ (meV) | $R$ (nm/s) | $R/R_0$ |
|---|---:|---:|---:|
| Reference | 39.7 | 0.0415 | 1 |
| Flux doubled | 69.5 | 0.111 | 2.66 |
| Warmed by 10 K | 10.9 | 0.0151 | 0.365 |
| Warmed by 20 K | −17.9 | −0.0338 | −0.815 |
| Desorption energy raised | 39.7 | 0.0415 | 1 |
| Steps moved apart | 39.7 | 0.0200 | 0.482 |

The sign of the rate follows from $F-F_\mathrm{eq}(T_s)$ alone in this model. The ratio $s=L/2\lambda$ of half the step spacing to $\lambda$ sets what fraction of the maximum rate is reached.